# Surface Field and Carrier Pressure in p-Type Silicon with Fermi-Dirac Carriers

## Result and assumptions

Let p-type silicon fill the half-space $z>0$, with its interface to the oxide at $z=0$. The electrostatic potential $\psi(z)$ is measured from the deep bulk, $\psi_s=\psi(0)$, and $E=-d\psi/dz$. With $q>0$ the elementary charge, the field $E_s$ on the silicon side of the interface obeys

$$
\frac{\varepsilon_s E_s^2}{2}=\big[P_n+P_p\big]_{\psi_s}-\big[P_n+P_p\big]_{0}+qN_A\psi_s ,\qquad \operatorname{sgn}E_s=\operatorname{sgn}\psi_s . \tag{1}
$$

Here $P_n$ and $P_p$ are the pressures of the electron and hole gases, and the subscript 0 denotes the bulk. The field energy density at the surface equals the excess carrier pressure over the bulk plus the work per volume $qN_A\psi_s$ associated with the fixed acceptors.

The assumptions are these. The silicon is in thermal equilibrium, with one Fermi level $E_F$ and no current. The acceptor density $N_A$ is uniform and fully ionized, the permittivity $\varepsilon_s$ is constant, and the bulk is neutral and field-free. The band edges follow the potential rigidly, and the carriers at each depth form a uniform Fermi gas with the local band edges. This last assumption is semiclassical, and the example below shows how strongly it can fail. SI and engineering units are used, since atomic units are unnatural for a device.

## Local carrier densities

Let $\mu$ be the height of the Fermi level above the valence edge in the bulk, and $E_g$ the gap. A positive potential lowers electron energies by $q\psi$, so both band edges move down relative to $E_F$. The chemical potentials of electrons and holes, each measured from its own band edge, are

$$
\zeta_n=E_F-E_c=\mu+q\psi-E_g,\qquad \zeta_p=E_v-E_F=-(\mu+q\psi). \tag{2}
$$

Therefore

$$
\frac{d\zeta_n}{d\psi}=q,\qquad \frac{d\zeta_p}{d\psi}=-q . \tag{3}
$$

The densities $n$ and $p$ depend on depth through $\psi$ alone. Bulk neutrality fixes $\mu$:

$$
p_b-n_b=N_A . \tag{4}
$$

## Pressure of a Fermi gas in a crystal

Pressure is the flux of momentum through a plane. Let $\mathcal E(\mathbf k)$ be the electron energy above the band edge in one valley, with $\mathbf k$ measured from the valley minimum. The velocity is $v_z=\hbar^{-1}\partial\mathcal E/\partial k_z$ and the occupation is $f=[1+e^{(\mathcal E-\zeta_n)/kT}]^{-1}$. With a factor 2 for spin,

$$
P_n=2\sum_{\text{valleys}}\int\frac{d^3k}{(2\pi)^3}\,f\,v_z\,\hbar k_z . \tag{5}
$$

Define $L=\ln\!\big[1+e^{(\zeta_n-\mathcal E)/kT}\big]$. Its derivative is

$$
\frac{\partial L}{\partial k_z}=-\frac{1}{kT}\frac{\partial\mathcal E}{\partial k_z}f
\quad\Longrightarrow\quad
v_zf=-\frac{kT}{\hbar}\frac{\partial L}{\partial k_z}. \tag{6}
$$

Inserting (6) in (5) and integrating by parts in $k_z$ gives

$$
P_n=-2kT\sum\int\frac{d^3k}{(2\pi)^3}\,k_z\frac{\partial L}{\partial k_z}
=2kT\sum\int\frac{d^3k}{(2\pi)^3}\,L . \tag{7}
$$

The boundary term vanishes because $L$ decays exponentially at large energy. The final form no longer refers to a direction, so each valley pushes equally hard along every axis, however anisotropic its masses. Since $\partial L/\partial\zeta_n=f/kT$, differentiation of (7) gives

$$
\frac{dP_n}{d\zeta_n}=2\sum\int\frac{d^3k}{(2\pi)^3}\,f=n . \tag{8}
$$

The same argument for holes, with energy counted downward from the valence edge, gives $dP_p/d\zeta_p=p$. Relation (8) is all that the proof of (1) needs; it doesn't require parabolic bands.

Numbers do require a band shape. For an ellipsoidal valley with masses $m_1,m_2,m_3$, set $w_i=\hbar k_i/\sqrt{2m_ikT}$, so that $\mathcal E=kT\,w^2$ and $d^3k=(2kT)^{3/2}\sqrt{m_1m_2m_3}\,\hbar^{-3}d^3w$. With $\eta_n=\zeta_n/kT$, $d^3w=4\pi w^2dw$ and $x=w^2$, for which $w^2dw=\tfrac12x^{1/2}dx$, one valley contributes

$$
P_1=\frac{kT}{2\pi^2}\frac{(2kT)^{3/2}\sqrt{m_1m_2m_3}}{\hbar^3}\int_0^\infty x^{1/2}\ln(1+e^{\eta_n-x})\,dx . \tag{9}
$$

Integration by parts turns the integral into $\tfrac23\int_0^\infty x^{3/2}(1+e^{x-\eta_n})^{-1}dx$. With the normalized Fermi integral

$$
F_j(\eta)=\frac1{\Gamma(j+1)}\int_0^\infty\frac{x^j\,dx}{1+e^{x-\eta}}, \tag{10}
$$

and $\Gamma(5/2)=3\sqrt\pi/4$, it equals $\tfrac{\sqrt\pi}{2}F_{3/2}(\eta_n)$. The prefactors combine through $2^{3/2}/(4\pi^{3/2})=2/(2\pi)^{3/2}$. Summing six equal valleys gives

$$
P_n=kT\,N_cF_{3/2}(\eta_n),\qquad N_c=2\left(\frac{m_{de}kT}{2\pi\hbar^2}\right)^{3/2},\qquad m_{de}=(36\,m_lm_t^2)^{1/3}, \tag{11}
$$

where $m_l$ and $m_t$ are the longitudinal and transverse masses. Integration by parts in (10) shows that $F_j'=F_{j-1}$, so (8) gives $n=N_cF_{1/2}(\eta_n)$. Holes are described by one isotropic band of density-of-states mass $m_h$: $P_p=kT\,N_vF_{3/2}(\eta_p)$ and $p=N_vF_{1/2}(\eta_p)$, with $\eta_p=\zeta_p/kT$.

## First integral of Poisson's equation

The chain rule with (3) and (8) gives

$$
\frac{dP_n}{d\psi}=qn,\qquad \frac{dP_p}{d\psi}=-qp . \tag{12}
$$

The charge density is $\rho=q(p-n-N_A)$. Poisson's equation, $\varepsilon_s\psi''=-\rho$, becomes

$$
\varepsilon_s\frac{d^2\psi}{dz^2}=q(n-p+N_A)=\frac{d}{d\psi}\big[P_n+P_p+qN_A\psi\big]. \tag{13}
$$

Multiply by $d\psi/dz$. The left side becomes $\frac{d}{dz}\big[\tfrac12\varepsilon_s(d\psi/dz)^2\big]$, and the right side becomes the $z$-derivative of the bracket. Since $E^2=(d\psi/dz)^2$,

$$
\frac{d}{dz}\left[\frac{\varepsilon_sE^2}{2}-P_n-P_p-qN_A\psi\right]=0 . \tag{14}
$$

The bracket has the same value at every depth. In the bulk $E=0$ and $\psi=0$, so this value is $-[P_n+P_p]_0$. Equating it to the surface value gives the first part of (1).

To find the sign of $E_s$, define $W(\psi)=[P_n+P_p]_\psi-[P_n+P_p]_0+qN_A\psi$, so that $\varepsilon_sE^2/2=W$ at every depth. Then $W(0)=0$, and

$$
W'(0)=q(n_b-p_b+N_A)=0,\qquad W''(\psi)=q\frac{d(n-p)}{d\psi}>0 . \tag{15}
$$

The first equation is neutrality. The inequality holds because $n$ rises and $p$ falls with $\psi$. Thus $W$ is convex with its minimum at $\psi=0$, and it is positive elsewhere. The field cannot vanish where $\psi\ne0$, so $\psi$ runs monotonically from $\psi_s$ to zero, and $E=-d\psi/dz$ has the sign of $\psi_s$.

The charge per area in the silicon follows by integrating $\rho=-\varepsilon_s\psi''$:

$$
Q_s=-\varepsilon_s\big[\psi'(\infty)-\psi'(0)\big]=\varepsilon_s\psi'(0)=-\varepsilon_sE_s . \tag{16}
$$

## Mechanical meaning

The field exerts on all the charge in the silicon the force per area

$$
\int_0^\infty\rho E\,dz=\int_0^\infty\varepsilon_s\frac{dE}{dz}E\,dz=-\frac{\varepsilon_sE_s^2}{2}, \tag{17}
$$

which points toward the oxide. The part acting on the acceptors is $\int_0^\infty(-qN_A)E\,dz=qN_A\int_0^\infty\psi'\,dz=-qN_A\psi_s$; the lattice holds them in place. The remainder, $-\varepsilon_sE_s^2/2+qN_A\psi_s$, acts on the mobile carriers. They are also pushed inward by the interface with their surface pressure and outward by the bulk gas with its bulk pressure. Setting the sum of these forces to zero reproduces (1).

## Limiting cases

**Dilute carriers.** For $\eta\ll-1$, $F_j(\eta)\to e^\eta$ for every $j$, so $P=kT$ times the density. Equation (1) becomes

$$
\frac{\varepsilon_sE_s^2}{2}=kT\big[n_b(e^{q\psi_s/kT}-1)+p_b(e^{-q\psi_s/kT}-1)\big]+qN_A\psi_s . \tag{18}
$$

**Depletion.** When holes have left the surface and electrons are still few there, both surface pressures drop out. Neglecting $n_b$ and treating the bulk holes as dilute,

$$
\frac{\varepsilon_sE_s^2}{2}\simeq qN_A\psi_s-P_{p,0}\simeq N_A(q\psi_s-kT). \tag{19}
$$

The correction $-kT$ is the pressure of the bulk holes on the edge of the depleted layer.

**Small potential.** Expansion of $W$ to second order gives $E_s\simeq\psi_s/\lambda$ with $\lambda^{-2}=W''(0)/\varepsilon_s$. For dilute majority holes $W''(0)=q^2N_A/kT$, and $\lambda=\sqrt{\varepsilon_skT/q^2N_A}$ is the Debye length.

**Degenerate inversion.** For $\eta_n\gg1$ the occupation in (10) approaches a step, and $F_j\to\eta_n^{\,j+1}/\Gamma(j+2)$. Then

$$
\frac{P_n}{n}=kT\,\frac{\eta_n^{5/2}/\Gamma(7/2)}{\eta_n^{3/2}/\Gamma(5/2)}=\frac25\,\zeta_n . \tag{20}
$$

Where this pressure dominates (1), $E_s$ grows as $\zeta_n^{5/4}$ instead of exponentially.

## Partly ionized acceptors

For isolated acceptor levels at height $E_A$ above the valence edge, with degeneracy factor 4, the ionized density is $N_A/(1+ae^{-y})$, where $y=q\psi/kT$ and $a=4e^{(E_A-\mu)/kT}$. Multiplying numerator and denominator by $e^y$ allows direct integration, and the last term of (1) is replaced by

$$
N_AkT\int_0^{y_s}\frac{e^y\,dy}{e^y+a}=N_AkT\ln\frac{e^{q\psi_s/kT}+a}{1+a}. \tag{21}
$$

Neutrality now reads $p_b-n_b=N_A/(1+a)$, so $\mu$ must be recomputed. For $a=0$ the original term returns.

## A strongly inverted surface

Consider the silicon side of a Si/SiO$_2$ capacitor at 300 K with $N_A=5\times10^{17}$ cm$^{-3}$, $\psi_s=1.10$ V and a 3 nm oxide. The material parameters are rough typical values: $E_g=1.12$ eV, $m_l=0.92\,m_0$, $m_t=0.19\,m_0$, $m_h=0.80\,m_0$, where $m_0$ is the free-electron mass, and relative permittivities 11.7 for silicon and 3.9 for the oxide.

Equation (11) gives $N_c=2.74\times10^{19}$ cm$^{-3}$, and neutrality gives $\mu=0.0923$ eV. At the surface

$$
\eta_n=\frac{0.0923+1.10-1.12}{0.02585}=2.80 .
$$

The Fermi level lies above the conduction edge there. The electron density is $1.13\times10^{20}$ cm$^{-3}$, and $P_n/(nkT)=1.68$. The dilute limit would give 1, and the degenerate form (20) would give $0.4\times2.80=1.12$. Both are too low, so neither limit describes this gas.

The electron pressure in the bulk and the hole pressure at the surface are negligible. The remaining terms of (1) are

$$
\frac{\varepsilon_sE_s^2}{2}=0.7862-0.0021+0.0881=0.872\ \text{MPa}. \tag{22}
$$

With $\varepsilon_s=1.036\times10^{-10}$ F/m,

$$
E_s=\sqrt{\frac{2(0.872\times10^6)}{1.036\times10^{-10}}}=1.30\times10^8\ \text{V/m}=1.30\ \text{MV/cm}, \tag{23}
$$

and $|Q_s|=1.34$ μC/cm$^2$.

The field is sensitive to the assumed hole mass, which sets $\mu$. With $m_h=1.15\,m_0$, another value in use for silicon at room temperature, the same $\psi_s$ gives 1.50 MV/cm, 15% more. The digits above therefore illustrate the balance for the stated parameters and are not a precise property of silicon.

Electron pressure supplies 90% of the stress in (22). The inversion layer, with $5.82\times10^{12}$ electrons per cm$^2$, carries only 69% of the charge. The difference arises because these electrons sit where the field is strongest. By force balance the average field on them is $P_n/(qN_{\rm inv})=0.84$ MV/cm, where $N_{\rm inv}$ is their sheet density. The average field on the acceptors is lower, since the depletion layer extends to depths where the field vanishes.

Boltzmann statistics at the same $\psi_s$ would give a surface density of $4.55\times10^{20}$ cm$^{-3}$, four times too large, and a field of 1.95 MV/cm, 50% above the Fermi-Dirac value.

The balance was tested against a direct numerical solution of (13) that makes no use of the pressure:

| $\psi_s$ (V) | $E_s$ from (1) (MV/cm) | $E_s$ from (13) (MV/cm) |
|---:|---:|---:|
| +1.10 | +1.29768 | +1.29771 |
| +0.50 | +0.27076 | +0.27076 |
| −0.15 | −0.81870 | −0.81871 |

Over all depths, the mismatch between $\varepsilon_sE^2/2$ and $W$ stays below $10^{-4}$ of the surface value. The middle row illustrates (19): $0.0401-0.0021=0.0380$ MPa gives 0.271 MV/cm. In the last row, accumulation, the acceptor term is negative, and hole pressure must supply both the field stress and this deficit.

## What a real interface changes

The doping and oxide thickness are in the rough range of planar bulk silicon transistors. Without interface charge, continuity of displacement gives an oxide field of $(11.7/3.9)\times1.298=3.89$ MV/cm. This is 0.39 of a rough breakdown field of 10 MV/cm, and the oxide voltage is 1.17 V. Such an interface seriously breaks the assumption of a local Fermi gas. The semiclassical electrons have a mean depth of 0.57 nm. A self-consistent subband calculation for a (100) surface (two valleys with $m_l$ and four with $m_t$ normal to the interface), with a hard wall at the oxide, the same inversion charge and the depletion charge held fixed, gives 1.55 nm, with the lowest subband 0.187 eV above the surface band edge. The Fermi level must then lie higher above the surface band edge, which requires 0.133 V more surface potential. The small increase in depletion charge that this implies is neglected. The silicon and oxide voltages then add to 2.40 V instead of 2.27 V at the same field. If $\psi_s$ is held at 1.10 V instead, and the depletion charge is free to adjust, the same subband model gives a field of only 0.57 MV/cm, less than half the semiclassical value. Unlike (1), these subband numbers depend on the surface orientation: for (110) and (111) surfaces the mean depth at the same field is about 1.9 and 2.0 nm, the extra surface potential is about 0.17 and 0.18 V, and the field at $\psi_s=1.10$ V is 0.52 and 0.51 MV/cm. At a hard wall the electron density vanishes, so a pressure computed from the local density would vanish too, although the wall must still supply the force. Equation (1) with the local pressure (11) therefore describes the semiclassical model and is not a device prediction in strong inversion.

The other neglected effects were sized at fixed $\psi_s=1.10$ V, within the semiclassical model:

- **Partial ionization.** With $E_A=0.045$ eV, a fraction 0.69 of isolated acceptors is ionized in the bulk, and the field becomes 1.43 MV/cm. The change in the acceptor term itself is small. The main cause is the rise of $\mu$ by about $kT\ln(1/0.693)=0.0095$ eV, which by (8) raises the electron pressure by $n\,\delta\mu=0.17$ MPa to first order, and by 0.19 MPa once the growth of $n$ is included.
- **Band shape.** Replacing $\mathcal E$ by $\mathcal E(1+\alpha\mathcal E)$ in the count of conduction states, with $\alpha=0.5$ eV$^{-1}$, gives 1.34 MV/cm, an increase of 3%.
- **Exchange.** A zero-temperature, isotropic estimate lowers the electron level by 0.032 eV. At 300 K the same first-order estimate gives 0.029 eV. This is comparable with $kT$, so exchange is not a small correction; applied as a local isotropic level shift, without correlation, it raises the field to roughly 1.6 MV/cm.
- **Temperature.** At 400 K, with a gap of 1.10 eV, the field is 2.48 MV/cm. On heating, the bulk Fermi level moves away from the valence edge and the gap narrows, so the same $\psi_s$ means deeper inversion; the wider thermal occupation adds a smaller part, raising the field to 1.47 MV/cm if $\mu$ and the gap are frozen. The 400 K value implies 7.4 MV/cm in the oxide, about three quarters of the rough breakdown field. If the silicon charge were held fixed instead, (16) would keep the field fixed and $\psi_s$ would adjust.
- **Tunnelling.** For a 3.1 eV barrier and a tunnelling mass of $0.4\,m_0$, the WKB exponential from the surface band edge is $4\times10^{-14}$. This factor alone is not a current. Whether the inversion layer stays in equilibrium depends on how the leakage compares with the rate at which electrons are resupplied, which was not computed. The raised subband sees a lower barrier, which this estimate leaves out.

Nonuniform doping changes the structure of the result. The first equality in (13) still holds locally, but the acceptor term in (1) becomes $-q\int_0^\infty N_A(z)\,\psi'(z)\,dz$. It then depends on the whole potential profile, and the surface field no longer follows from $\psi_s$ without solving for that profile. Most of the values quoted here are in the numerical output below.

## Numbers as computed

```
INPUTS (rough typical values)
acceptor density: 5e+17 cm^-3
temperature 300 K, gap 1.12 eV, surface potential 1.10 V
masses/m0: long. 0.92, transv. 0.19, hole DOS 0.8
relative permittivity: Si 11.7, SiO2 3.9
oxide 3 nm, barrier 3.1 eV, tunnel mass 0.4 m0
acceptor level 0.045 eV, degeneracy 4; alpha 0.5 /eV
WORKED EXAMPLE
thermal energy kT: 0.02585 eV
electron DOS mass/m0: 1.061
Nc: 2.744e+19 cm^-3
Nv: 1.796e+19 cm^-3
bulk Fermi level above valence edge: 0.09232 eV
surface eta_n: 2.798
surface electron density: 1.13e+20 cm^-3
surface hole density: 0.1675 cm^-3
electron pressure, surface: 0.78621 MPa
hole pressure, surface: 6.94e-22 MPa
electron pressure, bulk: 6.19e-19 MPa
hole pressure, bulk: 0.00208 MPa
q NA psi_s: 0.08812 MPa
sum = eps_s E_s^2/2: 0.87225 MPa
surface field: 1.298 MV/cm
silicon charge magnitude: 1.344 uC/cm2
P_n/(n kT) at surface: 1.679
Boltzmann surface density: 4.546e+20 cm^-3
Boltzmann surface field: 1.95 MV/cm
Boltzmann field error: 50.2 %
CHECKS: psi_s (V), formula and Poisson field (MV/cm), depth error
  +1.10  +1.29768  +1.29771  8.5e-05
  +0.50  +0.27076  +0.27076  1.3e-06
  -0.15  -0.81870  -0.81871  4.7e-05
largest momentum-flux relative error: 1.9e-12
NEGLECTED EFFECTS
inversion sheet density: 5.819e+12 cm^-2
classical mean depth: 0.570 nm
subband mean depth: 1.549 nm
lowest subband above surface band edge: 0.187 eV
extra psi_s for same inversion charge: 0.133 V
bulk ionized fraction, isolated acceptors: 0.693
field with partial ionization: 1.43 MV/cm
field with non-parabolic band: 1.337 MV/cm
exchange shift, T=0 isotropic estimate: 0.032 eV
field at 400 K, gap 1.10 eV: 2.481 MV/cm
oxide field, no interface charge: 3.893 MV/cm
oxide field / rough 10 MV/cm breakdown: 0.39
oxide voltage: 1.168 V
WKB oxide transmission: 4.3e-14
```
